\section*{Metropolis and heat-bath hopping: same occupations, different diffusivities}

\section{Two simulations of one oxygen molecule}

During thermal oxidation of silicon, oxygen molecules cross the SiO$_2$ already grown by moving between voids in the glass. A void that squeezes the molecule holds it at higher energy than one with just enough room. Reduce this to one molecule on a line of sites whose energies alternate between a low and a high value, and simulate it twice: once with Metropolis hop rates, once with heat-bath rates. Both simulations put the molecule in the low sites for the same fraction of the time. Yet in one of them it spreads faster along the line. Temperature, energies, site spacing and rate constant are the same in both.

The explanation lies in the times spent on the sites. Occupations depend on the ratio of these times, diffusion on their sum. The demand for the correct equilibrium fixes the ratio and leaves the sum open, so each rule can choose its own sum.

\section{The model and the two rules}

Sites are a distance $a$ apart. Sites A have energy $0$ and sites B have energy $\Delta\ge 0$, in the order ABAB$\ldots$ The particle hops to nearest neighbours, and no other particle is present. Let $x=\Delta/kT$, with $k$ Boltzmann's constant when it multiplies $T$. For a hop that changes the energy by $\delta E$, the rates in one given direction are
\begin{align}
w_{\rm M}&=\nu\min\left(1,e^{-\delta E/kT}\right),\\
w_{\rm H}&=\frac{\nu}{1+e^{\delta E/kT}} .
\end{align}
The first is the Metropolis rule. The second is the pairwise heat-bath rule, which compares the present site with one chosen neighbour. The constant $\nu$ is the same in both, and this convention matters below.

Write $u$ for the rate from A to one neighbouring B, and $d$ for the rate from B to one neighbouring A. Setting $\delta E=\Delta$ and then $\delta E=-\Delta$ gives
\begin{align}
u_{\rm M}&=\nu e^{-x}, & d_{\rm M}&=\nu,\\
u_{\rm H}&=\frac{\nu}{1+e^{x}}, & d_{\rm H}&=\frac{\nu}{1+e^{-x}} .
\end{align}

\section{What equilibrium sees}

Let $p_A$ and $p_B=1-p_A$ be the probabilities of finding the particle on any A site and on any B site. Each site has two exits, so
\begin{equation}
\frac{dp_B}{dt}=2u\,p_A-2d\,p_B=2u-2(u+d)p_B .
\label{relax}
\end{equation}
In the steady state the left side vanishes, and
\begin{equation}
p_A=\frac{d}{u+d},\qquad p_B=\frac{u}{u+d},\qquad \frac{p_B}{p_A}=\frac ud .
\label{occ}
\end{equation}
For Metropolis $u/d=e^{-x}$ at once. For the heat bath, use $1+e^{x}=e^{x}(1+e^{-x})$:
\begin{equation}
\frac{u_{\rm H}}{d_{\rm H}}=\frac{1+e^{-x}}{1+e^{x}}=e^{-x}.
\end{equation}
Both rules therefore give the Boltzmann occupations
\begin{equation}
p_A=\frac1{1+e^{-x}},\qquad p_B=\frac{1}{1+e^{x}} .
\end{equation}

Any rule with this equilibrium and equal rates to the left and to the right can be written as
\begin{equation}
d=\kappa,\qquad u=\kappa e^{-x},
\label{kappa}
\end{equation}
where the speed $\kappa>0$ may depend on temperature and on $\Delta$. It cancels from $u/d$, so the average occupations in equilibrium cannot reveal it. The rate at which occupations approach equilibrium, $2(u+d)$ in (\ref{relax}), does depend on it. The two rules make different choices:
\begin{equation}
\kappa_{\rm M}=\nu,\qquad \kappa_{\rm H}=\frac{\nu}{1+e^{-x}} .
\end{equation}

\section{What diffusion sees}

Let $X$ be the displacement from the starting point. From a site with rate $w$ in each direction, the mean rate of change of $X^2$ is
\begin{equation}
w\left[(X+a)^2-X^2\right]+w\left[(X-a)^2-X^2\right]=2a^2w .
\end{equation}
The terms linear in $X$ cancel because left and right hops are equally likely from either kind of site. Averaging over the site occupied gives
\begin{equation}
\frac{d\langle X^2\rangle}{dt}=2a^2\left(u\,p_A+d\,p_B\right).
\label{msd}
\end{equation}
In equilibrium, equation (\ref{occ}) makes both terms in the bracket equal to $ud/(u+d)$. Since $\langle X^2\rangle=2Dt$ in one dimension,
\begin{equation}
D=\frac{2a^2ud}{u+d}=\frac{2a^2\kappa}{1+e^{x}} ,
\label{D}
\end{equation}
where the last form follows from (\ref{kappa}): $ud/(u+d)=\kappa e^{-x}/(1+e^{-x})$, and numerator and denominator are then multiplied by $e^x$. A particle that starts out of equilibrium has the same $D$ at long times, because (\ref{relax}) brings $p_B$ to its steady value at the rate $2(u+d)$; the start adds a bounded term to $\langle X^2\rangle$.

Inserting the two speeds,
\begin{equation}
D_{\rm M}=\frac{2a^2\nu}{1+e^{x}},\qquad
D_{\rm H}=\frac{2a^2\nu}{(1+e^{x})(1+e^{-x})},\qquad
\frac{D_{\rm M}}{D_{\rm H}}=1+e^{-x}.
\label{main}
\end{equation}

Dwell times show the same result directly. The particle visits A and B in turn and stays for mean times $\tau_A=1/(2u)$ and $\tau_B=1/(2d)$. Two successive hops take $\tau_A+\tau_B$ on average and add $2a^2$ to the mean-square displacement. Hence
\begin{equation}
\frac{p_B}{p_A}=\frac{\tau_B}{\tau_A},\qquad D=\frac{a^2}{\tau_A+\tau_B}.
\label{dwell}
\end{equation}
Lengthening both stays by one factor leaves the first expression alone and reduces the second. The heat bath does this, with the factor $1+e^{-x}$.

\section{Hot and cold limits}

When $kT\gg\Delta$, expansion in $x$ gives
\begin{equation}
D_{\rm M}\simeq a^2\nu\left(1-\frac x2\right),\qquad
D_{\rm H}\simeq\frac{a^2\nu}{2}\left(1-\frac{x^2}{4}\right).
\end{equation}
The ratio tends to $2$. With equal energies Metropolis accepts every proposed hop, while the heat bath gives the old and the new site equal chances and so accepts half of them.

When $kT\ll\Delta$, both diffusivities tend to $2a^2\nu e^{-x}$. The wait on A then dominates the sum in (\ref{dwell}), and the two uphill rates agree because $1+e^x\simeq e^x$.

Among rules of the form (\ref{kappa}) whose rates do not exceed $\nu$, Metropolis gives the largest $D$, since it sets $\kappa$ to its upper limit. A larger $D$ need not mean that every quantity relaxes faster in a simulation by trial moves, where a direction is drawn at random and the hop is then accepted or refused. Each trial multiplies the deviation of the B share from equilibrium by $1-(u+d)/\nu$, which is $-e^{-x}$ for Metropolis and zero for the heat bath. This advantage of the heat bath concerns the B share after a given number of trials. Long-wave variations along the chain decay at a rate set by $D$, and so faster under Metropolis. The alternating sign also makes the variance of a long time average of the B share smaller under Metropolis, by the factor $(1-e^{-x})/(1+e^{-x})$. A larger $D$ does not make the time scale physical.

\section{Numbers for a caricature of SiO$_2$}

Take the rough values $a=0.50$ nm, $\nu=10^{12}$ s$^{-1}$, $\Delta=0.20$ eV and $T=1200$ K, a temperature in the range used for oxidation. Then $kT=0.1034$ eV, $x=1.934$ and $e^{-x}=0.1446$. Both rules give $p_A=1/1.1446=0.874$ and $p_B=0.126$.

The Metropolis rates are $u=1.446\times10^{11}$ and $d=1.000\times10^{12}$ s$^{-1}$, so the mean stays are $3.46$ ps on A and $0.50$ ps on B. For the heat bath, $u=1.263\times10^{11}$ and $d=8.737\times10^{11}$ s$^{-1}$, and the stays are $3.96$ and $0.57$ ps. With $a^2=2.5\times10^{-15}$ cm$^2$, equation (\ref{dwell}) gives
\begin{align}
D_{\rm M}&=\frac{2.5\times10^{-15}\ {\rm cm^2}}{3.96\times10^{-12}\ {\rm s}}=6.3\times10^{-4}\ {\rm cm^2/s},\\
D_{\rm H}&=\frac{2.5\times10^{-15}\ {\rm cm^2}}{4.53\times10^{-12}\ {\rm s}}=5.5\times10^{-4}\ {\rm cm^2/s}.
\end{align}
Their ratio is $1.14$, as (\ref{main}) requires. The stays on B are shorter than the time, about $1.1$ ps, in which an O$_2$ molecule would cover $0.50$ nm at its mean thermal speed along the line. They are properties of the two rules and do not describe a real molecule.

A direct simulation shows the same thing. In each trial a direction is drawn with probability $1/2$ and the hop is accepted with probability $w/\nu$. A trial thus stands for a time $1/(2\nu)$, and the mean-square displacement per trial, in units of $a^2$, equals $D/(a^2\nu)$. With 40\,000 walkers followed for 300 trials, after 100 discarded ones, the results were $0.256$ for Metropolis and $0.222$ for the heat bath, against $0.253$ and $0.221$ from (\ref{main}). For a nearly Gaussian displacement the relative standard error is $\sqrt{2/40\,000}=0.7\%$, so the deviations are about two standard errors and less than one. The final B shares were $0.127$ and $0.128$.

\section{Can a change of clock remove the difference?}

At one temperature it can. On the alternating chain every heat-bath rate, uphill or downhill, equals the Metropolis rate divided by $1+e^{-x}$. The sequences of visited sites have the same statistics, and only the waiting times differ. Multiplying $\nu$ in the heat-bath rule by $1+e^{-x}$ makes the two processes identical.

That factor depends on temperature. The ratio $D_{\rm M}/D_{\rm H}$ is $1.021$ at 600 K, $1.076$ at 900 K, $1.145$ at 1200 K and $1.213$ at 1500 K. If the heat-bath clock is matched to Metropolis at 1200 K and then kept, its diffusivity at 600 K is too large, relative to Metropolis, by the factor $1.145/1.021=1.12$.

When the bonds do not all have the same $|\delta E|$, a change of clock fails to make the two processes identical even at one temperature. For a bond with energy difference $\delta E$ of either sign,
\begin{equation}
\frac{w_{\rm H}}{w_{\rm M}}=\frac1{1+e^{-|\delta E|/kT}} .
\label{bond}
\end{equation}
For $\delta E>0$ this is $e^{\delta E/kT}/(1+e^{\delta E/kT})$; for $\delta E<0$ it is the heat-bath rate over $\nu$. Bonds with different $|\delta E|$ have different factors. The number of levels does not decide this: at 1200 K the repeat $0$, $0$, $0.20$ eV has the factors $0.50$ and $0.87$, while the repeat $0$, $0.10$, $0.20$, $0.10$ eV has the single factor $0.72$. On a chain repeating the energies $0$, $0.05$ and $0.20$ eV at 1200 K, they run from $0.62$ to $0.87$. From the middle level, the next hop goes up with probability $0.190$ under Metropolis and $0.235$ under the heat bath. The paths themselves differ, while the occupations remain Boltzmann for both rules. The diffusivity ratio is $1.23$.

\section{The general separation of equilibrium and kinetics}

The separation holds for any periodic chain with nearest-neighbour hops and detailed balance. Let $\pi_i=e^{-E_i/kT}$ and let $w_{i,i+1}$ be the rate from site $i$ to $i+1$. Detailed balance says that the exchange weight of a bond is the same in both directions:
\begin{equation}
g_i=\pi_iw_{i,i+1}=\pi_{i+1}w_{i+1,i}.
\end{equation}
Now let many independent particles carry a steady current $J$, with mean number $n_i=\pi_i\phi_i$ on site $i$. Then
\begin{equation}
J=n_iw_{i,i+1}-n_{i+1}w_{i+1,i}=g_i(\phi_i-\phi_{i+1}) .
\end{equation}
Over a period of $N$ sites, $\phi$ falls by $J\sum_i 1/g_i=JN\langle1/g\rangle$, where brackets denote averages over the period. The mean number per site falls by $\langle\pi\rangle$ times this amount. Dividing by $a$ turns number per site into number per length, and dividing by the period $Na$ gives the gradient $J\langle\pi\rangle\langle1/g\rangle/a^2$. Fick's law, current equals $D$ times the downward gradient, yields
\begin{equation}
D=\frac{a^2}{\langle\pi\rangle\,\langle1/g\rangle}.
\label{series}
\end{equation}
The first average contains energies alone, and equilibrium fixes it. The second is a sum of resistances in series, and the hop rule enters there. For the alternating chain $\langle\pi\rangle=(1+e^{-x})/2$ and $g=\kappa e^{-x}$ on every bond, which returns (\ref{D}).

\section{The barrier hidden in each rule}

In transition-state form, a hop over a saddle of energy $S$ has the rate $\nu e^{-(S-E_i)/kT}$ from site $i$. Metropolis has this form on the chain with $S=\Delta$: the saddle is level with the upper site, and a downhill hop meets no barrier. For the heat bath, $u_{\rm H}=\nu e^{-S/kT}$ requires
\begin{equation}
S_{\rm H}=kT\ln(1+e^{x})=\Delta+kT\ln(1+e^{-x}) .
\end{equation}
The same $S_{\rm H}$ gives the downhill rate, since $e^{-(S_{\rm H}-\Delta)/kT}=1/(1+e^{-x})$. The extra height is $0.014$ eV at 1200 K, and it changes with temperature.

This alters the slope of an Arrhenius plot. With $b=1/kT$, $x=b\Delta$ and $\nu$ held constant,
\begin{align}
-\frac{d\ln D_{\rm M}}{db}&=\frac{\Delta e^{x}}{1+e^{x}}=\Delta p_A,\\
-\frac{d\ln D_{\rm H}}{db}&=\Delta p_A-\frac{\Delta e^{-x}}{1+e^{-x}}=\Delta(p_A-p_B).
\end{align}
At 1200 K these are $0.175$ and $0.149$ eV. Neither equals $\Delta=0.20$ eV, which both approach when cold. An activation energy read from such a simulation thus depends partly on the acceptance rule.

Suppose the true saddle lies at $E_s$ above A. Then $\kappa=\nu e^{-(E_s-\Delta)/kT}$, and (\ref{D}) gives
\begin{equation}
D_s=\frac{2a^2\nu e^{-E_s/kT}e^{x}}{1+e^{x}}=\frac{2a^2\nu e^{-E_s/kT}}{1+e^{-x}},
\qquad \frac{D_s}{D_{\rm M}}=e^{-(E_s-\Delta)/kT}.
\end{equation}
Its apparent activation energy is $E_s-\Delta p_B$. For a rough $E_s=1.20$ eV this is $1.17$ eV, and $D_s/D_{\rm M}=e^{-1.00/0.1034}=6.3\times10^{-5}$, so $D_s=4.0\times10^{-8}$ cm$^2$/s. Beside this factor the 14\% between the two rules is small. Both lack the same piece of information, the height of the pass between voids.

\section{How far the chain is from the glass}

Oxygen in thermal SiO$_2$ near 1200 K has a diffusivity of very roughly $10^{-9}$ to $10^{-8}$ cm$^2$/s and an activation energy of about 1.2 eV. The Metropolis and heat-bath values, near $6\times10^{-4}$ cm$^2$/s, are far from typical. The chain with a saddle comes much closer but is still high. Its apparent activation energy is already near the measured one, so the excess lies mainly in the prefactor: about $3\times10^{-3}$ cm$^2$/s for the chain, against the $10^{-4}$ to $10^{-3}$ cm$^2$/s implied by the figures just quoted. The inputs are too rough for a prediction in any case: raising $E_s$ by one $kT$, about $0.10$ eV, divides $D_s$ by $e$.

The glass is also disordered. Add independent Gaussian shifts of standard deviation $\sigma=0.05$ eV to the site energies. For the heat bath, $1/g_i=(e^{E_i/kT}+e^{E_{i+1}/kT})/\nu$, so each average in (\ref{series}) grows by $e^{\sigma^2/2(kT)^2}$ and $D$ is multiplied by $e^{-\sigma^2/(kT)^2}=0.79$. For Metropolis, $1/g_i=e^{\max(E_i,E_{i+1})/kT}/\nu$. The higher site is nearly always B at this spread, so the factor should be almost the same; a sample of 200\,000 sites gave $0.79$ for both rules. Shifting the true saddles instead, with the sites fixed, multiplied $D_s$ by $0.89$. These factors hold for a long single line of sites; on 40 sites, or 20 nm, they scatter by about $0.1$ from one sample to another. A three-dimensional network offers detours, and its atoms move; neither effect is sized here.

Two other omissions are small for these inputs. At a rough oxygen concentration of $5\times10^{16}$ cm$^{-3}$ and a site density of $1/a^3=8\times10^{21}$ cm$^{-3}$, about one A site in $10^5$ is occupied, so blocking is negligible. Wigner's leading tunnelling correction, $(h\nu/kT)^2/24$ with the saddle frequency set equal to $\nu$, is $7\times10^{-5}$ relative to the classical rate.

For occupations alone, either rule serves when the run is long enough to equilibrate. The exception is Metropolis with trial moves at $\Delta=0$: every hop is accepted, so walkers that all start on A alternate between A and B in step, and only an average over time gives equal shares. For a diffusivity in physical time, the saddle heights and the prefactors of the real hops must set the rates. Detailed balance then remains a necessary check on them, but it cannot supply the speed $\kappa$. The numerical output below lists the inputs and most of the computed values.

\section*{Numbers as computed}
\begin{verbatim}
site spacing: 0.50 nm; rate constant nu: 1.0e+12 1/s
Delta: 0.20 eV; temperature: 1200 K
kT: 0.10341 eV; x = Delta/kT: 1.9341; exp(-x): 0.1446
Metropolis: A share 0.8737, B share 0.1263
Metropolis: rate A to B 1.4456e+11, B to A 1.0000e+12 1/s
Metropolis: D = 0.25260 a^2 nu = 6.3149e-04 cm2/s
Metropolis: Monte Carlo B share 0.1272, square step per trial 0.2562 a^2
heat bath: A share 0.8737, B share 0.1263
heat bath: rate A to B 1.2630e+11, B to A 8.7370e+11 1/s
heat bath: D = 0.22069 a^2 nu = 5.5174e-04 cm2/s
heat bath: Monte Carlo B share 0.1278, square step per trial 0.2217 a^2
600 K: D Metropolis 1.0234e-04, heat bath 1.0025e-04 cm2/s, ratio 1.0209
900 K: D Metropolis 3.5258e-04, heat bath 3.2772e-04 cm2/s, ratio 1.0759
1200 K: D Metropolis 6.3149e-04, heat bath 5.5174e-04 cm2/s, ratio 1.1446
1500 K: D Metropolis 8.7740e-04, heat bath 7.2344e-04 cm2/s, ratio 1.2128
heat-bath clock matched at 1200 K, used at 600 K:
  heat-bath D / Metropolis D = 1.1211
three-level chain energies: 0.00, 0.05, 0.20 eV
  heat-bath/Metropolis rate factor: 0.6186 to 0.8737
  upward branch from middle level: Metropolis 0.1899, heat bath 0.2349
  D ratio Metropolis/heat bath: 1.2343
apparent energy: Metropolis 0.1747, heat bath 0.1495 eV
heat-bath equivalent saddle above B: 0.01396 eV
real saddle above A: 1.20 eV; above B: 1.00 eV
D with saddle: 3.986e-08 cm2/s; apparent energy 1.1747 eV
D with saddle / D Metropolis: 6.312e-05
random energy spread (standard deviation): 0.05 eV
  random site energies, Metropolis: D changes by factor 0.790
  random site energies, heat bath: D changes by factor 0.791
  random saddles, fixed sites: D changes by factor 0.892
rough O2 concentration: 5.0e+16 cm^-3; site density: 8.0e+21 cm^-3
occupied fraction of A sites: 1.09e-05
leading relative tunnelling correction (saddle frequency = nu): 6.66e-05
\end{verbatim}
